\section*{Hubbard $U$ of a shallow donor and the D$^-$ level}

\textbf{Wrong attempt: the value of $U$ in this first speech is false.}

\textbf{Student.} I treat Si in GaAs as a hydrogenic donor with one isotropic parabolic band, static screening and the given $\mathrm{Ry}^*=5.8$ meV. Energies are total electron energies, with the empty donor and the band edge at zero, so $E(D^+)=0$ and $E(D^0)=-\mathrm{Ry}^*$. With lengths in donor Bohr radii $a^*$ and energies in $\mathrm{Ry}^*=e^2/(8\pi\varepsilon_0\varepsilon_r a^*)$, two electrons obey
\begin{equation}
H=-\nabla_1^2-\nabla_2^2-\frac{2}{r_1}-\frac{2}{r_2}+\frac{2}{r_{12}} .
\end{equation}
I diagonalised $H$ for the spin singlet in the functions
\begin{equation}
e^{-ks}s^{l}t^{2m}u^{n},\qquad l,m,n\in\{0,1,2\},\quad k=7/10,
\end{equation}
where $s=r_1+r_2$, $t=r_1-r_2$ and $u=r_{12}$. The lowest root is $E(D^-)=-1.055\,\mathrm{Ry}^*$. The second electron is therefore bound by
\begin{equation}
A=E(D^0)-E(D^-)=0.0554\,\mathrm{Ry}^* .
\end{equation}
$U$ is the energy of the second electron, so
\begin{equation}
U_{\text{wrong}}=A=0.321\ \text{meV}.
\end{equation}

\textbf{Lecturer.} Switch off the repulsion $2/r_{12}$. What does your recipe give?

\textbf{Student.} Both electrons sit in the 1s state, so $E(D^-)=-2\,\mathrm{Ry}^*$ and $A=\mathrm{Ry}^*$. My $U$ becomes $\mathrm{Ry}^*$.

\textbf{Lecturer.} That is the symptom: an interaction energy that survives when there is no interaction.

\textbf{Student.} But $A$ really is the energy of adding the second electron. Why isn't that the Hubbard parameter?

\textbf{Lecturer.} The arithmetic for $A$ stands. The faulty line is $U_{\text{wrong}}=A$. Your $A$ takes the electron from the band edge. The Hubbard $U$ takes it from another, distant neutral donor:
\begin{equation}
2D^0\longrightarrow D^+ + D^- .
\end{equation}
For $n=0,1,2$ electrons on one donor, write
\begin{equation}
E(n)=-n\,\mathrm{Ry}^*+\tfrac12 U\,n(n-1).
\end{equation}
Its second difference isolates $U$:
\begin{equation}
U=E(D^-)+E(D^+)-2E(D^0)=\mathrm{Ry}^*-A .
\end{equation}
Without repulsion, $A=\mathrm{Ry}^*$ and $U=0$, as required.

\textbf{Student.} Then $U$ is positive although D$^-$ is bound. Isn't that a contradiction?

\textbf{Lecturer.} No. Binding means $A>0$, which is the same as $U<\mathrm{Ry}^*$. The level for the first electron lies at $-\mathrm{Ry}^*$, the D$^-$ level at $-A$, and $U$ is the distance between them.

\textbf{Student.} I could have skipped the diagonalisation. Put both electrons in the frozen 1s orbital, and $U$ is their repulsion.

\textbf{Lecturer.} Do it. The repulsion of two 1s densities gives
\begin{equation}
U_{\text{frozen}}=\frac58\,\frac{e^2}{4\pi\varepsilon_0\varepsilon_r a^*}=\frac54\,\mathrm{Ry}^* ,
\end{equation}
so $E(D^-)=-\tfrac34\,\mathrm{Ry}^*$.

\textbf{Student.} That lies above $-\mathrm{Ry}^*$. So D$^-$ is unbound!

\textbf{Lecturer.} That doesn't follow. A trial energy is an upper bound to the ground-state energy, so this function fails to bind without proving that D$^-$ is unbound. Let the orbital relax to $e^{-\zeta r}$:
\begin{equation}
\frac{E(\zeta)}{\mathrm{Ry}^*}=2\zeta^2-4\zeta+\frac54\zeta .
\end{equation}
The minimum is at $\zeta=11/16$, where $E=-2\zeta^2\,\mathrm{Ry}^*=-0.945\,\mathrm{Ry}^*$.

\textbf{Student.} Still no binding.

\textbf{Lecturer.} Now give the electrons different exponents, as Chandrasekhar did:
\begin{equation}
\psi=e^{-\alpha r_1-\beta r_2}+e^{-\beta r_1-\alpha r_2}.
\end{equation}
With $p=\alpha+\beta$ and $S=(2\sqrt{\alpha\beta}/p)^6$, the expectation value is
\begin{equation}
\frac{E}{\mathrm{Ry}^*}=\frac{\alpha^2+\beta^2-2p+\dfrac{2\alpha\beta(\alpha^2+3\alpha\beta+\beta^2)}{p^3}+S\left(2\alpha\beta-\dfrac{11p}{8}\right)}{1+S}.
\end{equation}
For the assumed trial exponents $\alpha=1.04$ and $\beta=0.28$ it is $-1.027\,\mathrm{Ry}^*$. This lies below $-\mathrm{Ry}^*$, so within the model D$^-$ is bound.

\textbf{Student.} And my own diagonalisation lies lower still. Let me put the four side by side, in units of $\mathrm{Ry}^*$:

\begin{center}
\begin{tabular}{lcc}
Trial function & $E(D^-)$ & $U=E(D^-)+2$\\
\hline
Frozen 1s & $-0.750$ & $1.25$\\
Scaled 1s & $-0.945$ & $1.05$\\
Two exponents & $-1.027$ & $0.973$\\
Functions in $s,t,u$ & $-1.055$ & $0.945$
\end{tabular}
\end{center}

\textbf{Lecturer.} Each $U$ is an upper bound, because $E(D^0)$ and $E(D^+)$ are known in the model and $E(D^-)$ is bounded from above. Now put in the donor energy.

\textbf{Student.} With $\mathrm{Ry}^*=5.8$ meV, the last row gives
\begin{equation}
U=\mathrm{Ry}^*-A=5.48\ \text{meV}.
\end{equation}
I had $0.321$ meV. The error is
\begin{equation}
U-U_{\text{wrong}}=\mathrm{Ry}^*-2A=5.16\ \text{meV},
\end{equation}
and my value was too small by a factor of $17$.